**Local critical radius in diffusion-limited island ripening**

The program tests the statement that island \(i\) grows only if its rim density \(c_i=c_{\rm eq}e^{\xi/R_i}\) lies below \(c_i^*\), the conductance-weighted average over the other islands. Here \(R_i\) is the island radius, \(c_{\rm eq}\) the adatom density at a straight step, and \(\xi\) the step free energy times the atomic area divided by \(kT\). A multipole solution is asserted to agree with the exact two-disc conductance, with rim values between the fitted points, and within 10% with a finite-difference solution for the central flow. Further assertions cover positive and symmetric conductances, the slow-attachment limit, the dilute limit, and growth of the largest and decay of the smallest island in 40 random populations. In the example a 20 nm island, in a population of mean radius 15.3 nm, loses about 144 atoms per hour because its local critical radius is 25 nm. Exchanged with a small island on the outer ring, it gains about 353 atoms per hour. The output also gives the neighbour size, small-island size and attachment length at which the central rate vanishes, and estimates of several neglected effects.

## Program and output

```python
# Result under test: in diffusion-limited ripening of flat islands, island i
# grows only if its rim density c_i is below the conductance-weighted average
# of the rim densities of the other islands. An island above the mean radius
# can therefore shrink when still larger islands surround it.
# Symbols: radii and positions in nm (positions as complex numbers x+iy);
# densities relative to that at a straight step; "flow" is the net adatom flow
# into an island divided by (diffusion coefficient * straight-step density);
# xi = step free energy * atomic area / kT; attach = D / attachment velocity.
import numpy as np
from scipy import constants, sparse
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve

# Rough parameters in the regime of silver islands on Ag(111)
temperature = 300.0        # K
spacing = 0.289            # nm, neighbour distance
beta = 0.75                # eV/nm, step free energy
hop_barrier = 0.10         # eV
formation_energy = 0.60    # eV, adatom from a kink
attempt_rate = 1e12        # 1/s
desorption_energy = 2.2    # eV
edge_barrier = 0.55        # eV, edge-atom formation plus edge hop
kT = constants.k * temperature / constants.e
atom_area = np.sqrt(3) / 2 * spacing**2
xi = beta * atom_area / kT
diffusion = attempt_rate * spacing**2 / 4 * np.exp(-hop_barrier / kT)
step_density = np.exp(-formation_energy / kT) / atom_area
flow_unit = diffusion * step_density      # atoms per second


def field_basis(points, centres, radii, order, direction=None):
    """Harmonic functions, or their derivatives along unit directions."""
    columns = []
    for centre, radius in zip(centres, radii):
        z = points - centre
        if direction is None:
            columns.append(np.log(np.abs(z)))
        else:
            columns.append((direction / z).real)
        for n in range(1, order + 1):
            term = (radius / z)**n
            if direction is not None:
                term = -n * term * direction / z
            columns += [term.real, term.imag]
    columns.append(np.full(len(points), 1.0 if direction is None else 0.0))
    return np.column_stack(columns)


def solve_field(centres, radii, rim, order=8, attach=0.0, outer_step=None):
    """Multipole solution; returns coefficients and flows into the islands."""
    per_island = 2 * order + 1
    unit = np.exp(2j * np.pi * np.arange(per_island) / per_island)
    points = (centres[:, None] + radii[:, None] * unit).ravel()
    matrix = field_basis(points, centres, radii, order)
    if attach > 0:
        normals = np.tile(unit, len(radii))
        matrix = matrix - attach * field_basis(points, centres, radii, order,
                                               normals)
    logs = np.arange(len(radii)) * per_island
    closing = np.zeros(matrix.shape[1])
    if outer_step is None:                 # no net flow to infinity
        closing[logs] = 1.0
        closing_value = 0.0
    else:                                  # distant circle at step density
        closing[logs] = np.log(outer_step)
        closing[-1] = 1.0
        closing_value = 1.0
    rim = np.asarray(rim, dtype=float)
    right = np.concatenate([np.repeat(rim, per_island, axis=0),
                            np.full((1,) + rim.shape[1:], closing_value)])
    coefficients = np.linalg.solve(np.vstack([matrix, closing]), right)
    return coefficients, 2 * np.pi * coefficients[logs]


def monopole_flows(centres, radii, rim):
    """Dilute limit: each island is a point source or sink."""
    count = len(radii)
    distance = np.abs(centres[:, None] - centres[None, :])
    np.fill_diagonal(distance, radii)
    matrix = np.ones((count + 1, count + 1))
    matrix[:count, :count] = np.log(distance)
    matrix[-1, -1] = 0.0
    return 2 * np.pi * np.linalg.solve(matrix, np.append(rim, 0.0))[:count]


def rim_density(radii, length=xi):
    return np.exp(length / radii)


# Population: island 0 in the middle, 1-4 large, 5-16 small
large_ring, small_ring = 130.0, 250.0
centres = np.concatenate([
    [0.0], large_ring * np.exp(0.5j * np.pi * np.arange(4)),
    small_ring * np.exp(1j * np.pi * (15 + 30 * np.arange(12)) / 180)])


def population(large=30.0, small=10.0):
    return np.array([20.0] + [large] * 4 + [small] * 12)


def middle_flow(large=30.0, small=10.0, attach=0.0, length=xi):
    radii = population(large, small)
    return solve_field(centres, radii, rim_density(radii, length),
                       attach=attach)[1][0]


radii = population()
rim = rim_density(radii)
mean_radius = radii.mean()
rms_radius = np.sqrt(np.mean(radii**2))
coefficients, flows = solve_field(centres, radii, rim)
finer_flows = solve_field(centres, radii, rim, order=12)[1]
order_shift = abs(finer_flows[0] / flows[0] - 1)
assert order_shift < 1e-3
assert radii[0] > rms_radius > mean_radius and flows[0] < 0

# Solver against the exact conductance between two discs
pair_radii = np.array([20.0, 30.0])
pair_flow = solve_field(np.array([0.0, 80.0 + 0j]), pair_radii,
                        [0.0, 1.0], order=20)[1][0]
pair_exact = 2 * np.pi / np.arccosh((80.0**2 - np.sum(pair_radii**2))
                                    / (2 * np.prod(pair_radii)))
assert abs(pair_flow / pair_exact - 1) < 1e-6

# Rim values at angles that the solver did not use
other_angles = np.exp(1j * (0.11 + np.linspace(0, 2 * np.pi, 40)))
rim_points = (centres[:, None] + radii[:, None] * other_angles).ravel()
rim_error = np.max(np.abs(field_basis(rim_points, centres, radii, 8)
                          @ coefficients - np.repeat(rim, 40)))
assert rim_error < 1e-4

# Separate finite-difference solution on one quadrant with reflecting walls
cells, width = 320, 1.25
axis = (np.arange(cells) + 0.5) * width
grid = (axis[:, None] + 1j * axis[None, :]).ravel()
owner = np.full(grid.size, -1)
for index in range(len(radii)):
    owner[np.abs(grid - centres[index]) < radii[index]] = index
diagonal = np.full(cells, 2.0)
diagonal[[0, -1]] = 1.0
line = sparse.diags([-np.ones(cells - 1), diagonal, -np.ones(cells - 1)],
                    [-1, 0, 1])
identity = sparse.identity(cells)
laplacian = (sparse.kron(identity, line) + sparse.kron(line, identity)).tocsr()
free = np.flatnonzero(owner < 0)
density = np.where(owner >= 0, rim[owner], 0.0)
source = -(laplacian @ density)[free]
density[free] = spsolve(laplacian[free][:, free].tocsc(), source,
                        permc_spec="MMD_AT_PLUS_A")
grid_flow = -4 * np.sum((laplacian @ density)[owner == 0])
# The staircase rims shift each effective radius by a fraction of a cell,
# which changes this small difference of densities by several per cent.
assert abs(grid_flow / flows[0] - 1) < 0.10

# Mutual conductances: symmetric and positive
conductance = solve_field(centres, radii, np.eye(len(radii)), order=12)[1]
off_diagonal = ~np.eye(len(radii), dtype=bool)
assert np.max(np.abs(conductance - conductance.T)) < 1e-4
assert np.min(conductance[off_diagonal]) > 0
to_large = conductance[0, 1:5].sum()
to_small = conductance[0, 5:].sum()
total_conductance = to_large + to_small
local_density = conductance[0, 1:] @ rim[1:] / total_conductance
local_critical = xi / np.log(local_density)
assert local_critical > radii[0]

# Density at the middle site when the middle island is absent
empty_coefficients = solve_field(centres[1:], radii[1:], rim[1:])[0]
empty_density = (field_basis(np.array([0j]), centres[1:], radii[1:], 8)
                 @ empty_coefficients)[0]
assert abs(empty_density - local_density) < 1e-4
assert empty_density < rim[0]

# Same sizes, but the middle island trades places with a small one
swapped = centres.copy()
swapped[[0, 6]] = swapped[[6, 0]]
swapped_flow = solve_field(swapped, radii, rim)[1][0]
assert swapped_flow > 0

# Position-blind descriptions
uniform_critical = xi / np.log(rim.mean())
weighted_density = np.sum(radii * rim) / np.sum(radii)
attachment_critical = xi / np.log(weighted_density)
assert max(uniform_critical, attachment_critical) < mean_radius
slow = 1e7
slow_flows = solve_field(centres, radii, rim, attach=slow)[1]
slow_formula = 2 * np.pi * radii / slow * (weighted_density - rim)
assert np.max(np.abs(slow_flows - slow_formula)) \
    < 1e-3 * np.max(np.abs(slow_formula))
linear_rim = 1 + xi / radii
linear_flows = solve_field(centres, radii, linear_rim, attach=slow)[1]
linear_formula = 2 * np.pi * xi / slow * (radii / mean_radius - 1)
assert np.max(np.abs(linear_flows - linear_formula)) \
    < 1e-3 * np.max(np.abs(linear_formula))

# Point-source formula: good for tiny islands, rough at the real sizes
point_flow = monopole_flows(centres, radii, rim)[0]
tiny_point = monopole_flows(centres, radii / 10, rim)
tiny_full = solve_field(centres, radii / 10, rim)[1]
assert np.max(np.abs(tiny_point - tiny_full)) < 0.01 * np.max(np.abs(tiny_full))

# Where the sign of the middle island's rate changes
neighbour_threshold = brentq(lambda r: middle_flow(large=r), 20.0, 30.0)
small_threshold = brentq(lambda r: middle_flow(small=r), 2.0, 10.0)
attach_threshold = 10**brentq(lambda p: middle_flow(attach=10**p), -1, 5)
assert neighbour_threshold > radii[0]

# Random populations: the largest island grows and the smallest shrinks;
# other islands above the mean radius can do either
rng = np.random.default_rng(5)
above_mean = above_mean_shrinking = 0
trials = 40
for trial in range(trials):
    column, row = np.meshgrid(np.arange(4), np.arange(4))
    places = 100.0 * (column + 1j * row).ravel()
    places = places + rng.uniform(-5, 5, 16) + 1j * rng.uniform(-5, 5, 16)
    sizes = rng.uniform(8, 25, 16)
    random_flows = solve_field(places, sizes, rim_density(sizes))[1]
    assert random_flows[np.argmax(sizes)] > 0
    assert random_flows[np.argmin(sizes)] < 0
    bigger = sizes > sizes.mean()
    above_mean += bigger.sum()
    above_mean_shrinking += np.sum(bigger & (random_flows < 0))


# Evolution until the first small island reaches 8 nm; time in hours
def area_rates(time, areas):
    sizes = np.sqrt(areas / np.pi)
    return 3600 * atom_area * flow_unit * solve_field(
        centres, sizes, rim_density(sizes), order=6)[1]


def small_limit(time, areas):
    return np.sqrt(areas.min() / np.pi) - 8.0


small_limit.terminal = True
history = solve_ivp(area_rates, (0, 1000), np.pi * radii**2, rtol=1e-6,
                    atol=1e-5, events=small_limit)
assert history.status == 1
final_radii = np.sqrt(history.y[:, -1] / np.pi)
duration = history.t[-1]
assert np.all(np.diff(history.y[0]) < 0)
assert final_radii[0] > final_radii.mean()

# Sizes of neglected effects
hourly = 3600 * flow_unit
attach_flow = middle_flow(attach=spacing)
bounded_flow = solve_field(centres, radii, rim, outer_step=2000.0)[1][0]
bounded_swap = solve_field(swapped, radii, rim, outer_step=2000.0)[1][0]
assert bounded_flow < 0
transit_time = small_ring**2 / diffusion
desorption_length = spacing / 2 * np.exp((desorption_energy - hop_barrier)
                                         / (2 * kT))
edge_mobility = attempt_rate * spacing * np.exp(-edge_barrier / kT)
wander = [np.sqrt(4 * atom_area**2 * edge_mobility / (np.pi * r**3)
                  * 3600 * duration) for r in (20.0, 10.0)]
noise_atoms = (local_density + rim[0]) / abs(local_density - rim[0])
noise_time = noise_atoms / abs(flows[0] * hourly)
free_adatoms = step_density * np.pi * small_ring**2
soft, stiff = [middle_flow(length=xi * f) * hourly for f in (0.8, 1.2)]

print(f"T = {temperature:.0f} K, kT = {kT:.5f} eV, beta = {beta} eV/nm")
print(f"neighbour distance {spacing} nm, atomic area {atom_area:.4f} nm2")
print(f"hop barrier {hop_barrier} eV, formation {formation_energy} eV")
print(f"attempt rate {attempt_rate:.0e} 1/s")
print(f"capillary length xi = {xi:.3f} nm")
print(f"D = {diffusion:.3e} nm2/s, c_eq = {step_density:.3e} 1/nm2")
print(f"D*c_eq = {flow_unit:.4f} atoms/s")
print(f"radii: middle {radii[0]}, large {radii[1]}, small {radii[5]} nm")
print(f"rings: 4 large at {large_ring}, 12 small at {small_ring} nm")
print(f"mean radius {mean_radius:.2f} nm, rms radius {rms_radius:.2f} nm")
print(f"rim c/c_eq: middle {rim[0]:.4f}, large {rim[1]:.4f}, "
      f"small {rim[5]:.4f}")
print(f"conductance/D: to large {to_large:.4f}, to small {to_small:.4f}")
print(f"flow/(D c_eq) from large {to_large * (rim[1] - rim[0]):.5f}")
print(f"flow/(D c_eq) from small {to_small * (rim[5] - rim[0]):.5f}")
print(f"net flow/(D c_eq), multipole {flows[0]:.5f}")
print(f"net flow/(D c_eq), finite differences {grid_flow:.5f}")
print(f"net flow/(D c_eq), point sources {point_flow:.5f}")
print(f"relative shift, multipole order 8 to 12: {order_shift:.1e}")
print(f"largest rim error, c/c_eq: {rim_error:.1e}")
print(f"two discs, conductance/D: {pair_flow:.6f}, exact {pair_exact:.6f}")
print(f"local average density c*/c_eq = {local_density:.5f}")
print(f"density at empty middle site/c_eq = {empty_density:.5f}")
print(f"local critical radius {local_critical:.2f} nm")
print(f"critical radius, equal conductances {uniform_critical:.2f} nm")
print(f"critical radius, slow attachment {attachment_critical:.2f} nm")
print(f"middle island gains {flows[0] * hourly:.1f} atoms/h")
print(f"same island after site exchange {swapped_flow * hourly:.1f} atoms/h")
print(f"zero rate at large-neighbour radius {neighbour_threshold:.2f} nm")
print(f"zero rate at small-island radius {small_threshold:.2f} nm")
print(f"zero rate at attachment length {attach_threshold:.2f} nm")
print(f"random sets: {trials}, islands above mean: {above_mean}")
print(f"of these shrinking: {above_mean_shrinking}")
print(f"evolution time {duration:.2f} h")
print(f"final middle radius {final_radii[0]:.3f} nm")
print(f"final mean radius {final_radii.mean():.3f} nm")
print(f"final large radius {final_radii[1]:.3f} nm")
print(f"attachment length {spacing} nm: {attach_flow * hourly:.1f} atoms/h")
print(f"absorbing circle, radius 2000 nm: {bounded_flow * hourly:.1f} atoms/h")
print(f"same circle, exchanged site: {bounded_swap * hourly:.1f} atoms/h")
print(f"beta -20%: {soft:.1f}, beta +20%: {stiff:.1f} atoms/h")
print(f"adatom transit time over 250 nm: {transit_time:.2e} s")
print(f"desorption energy {desorption_energy} eV, "
      f"length {desorption_length:.1e} nm")
print(f"edge barrier {edge_barrier} eV, wander of 20 nm island "
      f"{wander[0]:.2f} nm")
print(f"wander of 10 nm island {wander[1]:.2f} nm")
print(f"loss equal to counting noise: {noise_atoms:.0f} atoms, "
      f"{noise_time:.2f} h")
print(f"atoms in middle island {np.pi * radii[0]**2 / atom_area:.0f}")
print(f"mean free adatoms within 250 nm: {free_adatoms:.1e}")
print("success")
```

Printed output:

```
T = 300 K, kT = 0.02585 eV, beta = 0.75 eV/nm
neighbour distance 0.289 nm, atomic area 0.0723 nm2
hop barrier 0.1 eV, formation 0.6 eV
attempt rate 1e+12 1/s
capillary length xi = 2.098 nm
D = 4.363e+08 nm2/s, c_eq = 1.151e-09 1/nm2
D*c_eq = 0.5023 atoms/s
radii: middle 20.0, large 30.0, small 10.0 nm
rings: 4 large at 130.0, 12 small at 250.0 nm
mean radius 15.29 nm, rms radius 17.49 nm
rim c/c_eq: middle 1.1106, large 1.0725, small 1.2335
conductance/D: to large 3.1556, to small 0.3304
flow/(D c_eq) from large -0.12045
flow/(D c_eq) from small 0.04059
net flow/(D c_eq), multipole -0.07986
net flow/(D c_eq), finite differences -0.07724
net flow/(D c_eq), point sources -0.11283
relative shift, multipole order 8 to 12: 6.0e-13
largest rim error, c/c_eq: 6.3e-09
two discs, conductance/D: 2.955501, exact 2.955501
local average density c*/c_eq = 1.08771
density at empty middle site/c_eq = 1.08771
local critical radius 24.96 nm
critical radius, equal conductances 12.16 nm
critical radius, slow attachment 15.04 nm
middle island gains -144.4 atoms/h
same island after site exchange 352.9 atoms/h
zero rate at large-neighbour radius 24.08 nm
zero rate at small-island radius 5.10 nm
zero rate at attachment length 36.77 nm
random sets: 40, islands above mean: 312
of these shrinking: 22
evolution time 5.64 h
final middle radius 19.480 nm
final mean radius 14.382 nm
final large radius 31.680 nm
attachment length 0.289 nm: -141.5 atoms/h
absorbing circle, radius 2000 nm: -148.4 atoms/h
same circle, exchanged site: 243.9 atoms/h
beta -20%: -114.3, beta +20%: -175.1 atoms/h
adatom transit time over 250 nm: 1.43e-04 s
desorption energy 2.2 eV, length 6.3e+16 nm
edge barrier 0.55 eV, wander of 20 nm island 1.68 nm
wander of 10 nm island 4.75 nm
loss equal to counting noise: 96 atoms, 0.66 h
atoms in middle island 17373
mean free adatoms within 250 nm: 2.3e-04
success
```
